# Probability of a small valley splitting with complex Gaussian coupling

**Question**

I am working on silicon quantum dots. The two low-lying valleys are coupled by a complex number $\Delta$, which varies from dot to dot because the Ge atoms sit at random sites. I am told to treat $\Delta$ as a complex Gaussian with mean $D$ (taken real) and total variance $s^2$, and to show that for small $e$

$$P(E_v<e)\approx \frac{e^2}{4s^2}\,e^{-D^2/s^2},$$

where $E_v$ is the valley splitting. I wrote the density as $\exp(-|\Delta-D|^2/2s^2)/(2\pi s^2)$, multiplied by the area of a small disc, and got $(e^2/8s^2)\exp(-D^2/2s^2)$. Both the prefactor and the exponent disagree. Where is my error? How small must $e$ be? And does "complex Gaussian with total variance $s^2$" settle the answer, or is something else being assumed?

**Answer**

Your disc argument is right, but your density has variance $s^2$ in each of the two real directions, hence total variance $2s^2$. Correcting that repairs both factors. There is also an unspoken assumption: the fluctuations must be equally strong in all directions of the complex plane.

**From splitting to a disc**

Measure energy from the common level of the two valleys, which time reversal makes equal without a magnetic field. Within this two-state model

$$H=\begin{pmatrix}0&\Delta\\ \Delta^*&0\end{pmatrix},\qquad \det(H-E)=E^2-|\Delta|^2=0 .$$

The levels are $E=\pm|\Delta|$, so $E_v=2|\Delta|$. The event $E_v<e$ is therefore the event $|\Delta|<r$ with $r=e/2$, a disc about the origin of the complex plane. This is the source of the 4 in the formula.

**The density**

Write $\Delta=D+a+ib$ with $a$ and $b$ real and of zero mean. Total variance means

$$s^2=\langle|\Delta-D|^2\rangle=\langle a^2\rangle+\langle b^2\rangle .$$

Now assume circularity: $a$ and $b$ are independent Gaussians of equal variance. Each then has variance $s^2/2$, and its density is $e^{-a^2/s^2}/(\sqrt{\pi}\,s)$, because $2\times s^2/2=s^2$ stands in the exponent. The product of the two densities is

$$f(\Delta)=\frac{1}{\pi s^2}\exp\!\left(-\frac{|\Delta-D|^2}{s^2}\right).$$

Taking $D$ real costs nothing here. If $D=|D|e^{i\alpha}$, put $\Delta'=\Delta e^{-i\alpha}$. The modulus, and so the splitting, is unchanged; the mean becomes $|D|$; and a circular distribution keeps its form under rotation.

If $f$ hardly varies over the disc, the probability is area times density at the centre:

$$P\approx\pi r^2 f(0)=\pi\,\frac{e^2}{4}\,\frac{e^{-D^2/s^2}}{\pi s^2}=\frac{e^2}{4s^2}\,e^{-D^2/s^2}.$$

**How small is small?**

Keep the whole integral. With $\Delta=\rho e^{i\varphi}$,

$$|\Delta-D|^2=\rho^2+D^2-2\rho D\cos\varphi ,$$

so that

$$P=\frac{e^{-D^2/s^2}}{\pi s^2}\int_0^r\!\rho\,d\rho\;e^{-\rho^2/s^2}\int_0^{2\pi}\!d\varphi\;e^{(2\rho D/s^2)\cos\varphi}.$$

The angular integral is $2\pi I_0(2\rho D/s^2)$, where $I_0(x)$ is the average of $e^{x\cos\varphi}$ over the circle. Substitute $u=\rho^2/r^2$, for which $\rho\,d\rho=r^2du/2$. The factors of 2 cancel, leaving

$$P=\frac{r^2}{s^2}e^{-D^2/s^2}R,\qquad R=\int_0^1\!du\;e^{-ur^2/s^2}\,I_0\!\left(\frac{2Dr\sqrt u}{s^2}\right).$$

The factor in front is the small-$e$ law, so $R$ is the ratio of the full Gaussian probability to that law.

Two inequalities bracket $R$. Odd powers of $\cos\varphi$ average to zero and even powers to positive numbers, so $I_0(x)\ge1$ and $I_0$ grows with $|x|$. On $0\le u\le1$ the exponential lies between $e^{-r^2/s^2}$ and 1. Hence, with $r=e/2$,

$$e^{-e^2/4s^2}\;\le\;R\;\le\;I_0\!\left(\frac{De}{s^2}\right).$$

Both ends tend to 1 as $e\to0$ at fixed $D$ and $s>0$, which proves the law. They also show that two conditions together are sufficient:

$$e\ll 2s,\qquad |D|\,e\ll s^2 .$$

The second is the stricter one when $|D|$ is well above $s$. If it fails, the density changes markedly across the disc, even when the disc is small compared with $s$.

For the first correction, expand the average: $I_0(x)=1+\tfrac12x^2\langle\cos^2\varphi\rangle+\dots=1+x^2/4+\dots$. Here $x^2/4=D^2r^2u/s^4$, and therefore

$$R=\int_0^1\!du\left[1-\frac{ur^2}{s^2}+\frac{uD^2r^2}{s^4}+\dots\right]
=1+\frac{e^2}{8s^2}\left(\frac{D^2}{s^2}-1\right)+O(e^4).$$

The law is thus slightly too low for $|D|>s$ and slightly too high for $|D|<s$, at this order. For $D=2s$ and $e=0.5s$ the correction is $(0.25/8)\times3=0.094$; numerical integration of the Gaussian gives $R=1.0944$. At $e=s$ the ratio has grown to 1.38, so the law is no longer a good approximation there.

**Limits**

For $D=0$ we have $I_0(0)=1$, and the $u$ integral is elementary:

$$P=\frac{r^2}{s^2}\cdot\frac{1-e^{-r^2/s^2}}{r^2/s^2}=1-e^{-e^2/4s^2}.$$

Its first term is $e^2/4s^2$, as required.

The opposite limit, $s\to0$ at fixed $D>r$ and fixed $e$, lies outside the law. The point of the disc nearest to the mean is at distance $D-r$ from it, and the density there exceeds that at the origin by the factor $\exp[(2Dr-r^2)/s^2]$. This diverges as $s\to0$, so the density at the centre no longer represents the disc.

Within the law, at fixed $D>0$ and $e$, consider how $P$ depends on the disorder:

$$\frac{d\ln P}{d\ln s}=-2+\frac{2D^2}{s^2}.$$

The derivative is positive for $s<D$ and negative for $s>D$, so small splittings are most likely at $s=D$. Weak disorder rarely carries $\Delta$ from $D$ to the origin. Strong disorder reaches the origin easily but spreads the probability over a larger area.

**What total variance does not tell you**

The power $e^2$ appears because two real numbers, $\mathrm{Re}\,\Delta$ and $\mathrm{Im}\,\Delta$, must both be small. Suppose they are independent but have unequal standard deviations $\sigma_x$ (along $D$) and $\sigma_y$ (across it). The same disc argument gives

$$P\approx\pi r^2\,\frac{e^{-D^2/2\sigma_x^2}}{2\pi\sigma_x\sigma_y}
=\frac{e^2}{8\sigma_x\sigma_y}\,e^{-D^2/2\sigma_x^2}.$$

Setting $\sigma_x^2=\sigma_y^2=s^2/2$ recovers the circular law. But take $\sigma_x^2=0.8s^2$, $\sigma_y^2=0.2s^2$ and $D=s$. The total variance is still $s^2$, while the ratio to the circular law is

$$\frac{1}{2\sqrt{0.8\times0.2}}\;e^{1-1/1.6}=1.25\times1.455=1.82 ,$$

in agreement with direct integration. In the extreme case where only the real part fluctuates, the disc becomes an interval of length $e$ and

$$P\approx\frac{e}{\sqrt{2\pi}\,s}\,e^{-D^2/2s^2},$$

which is linear in $e$. If only the imaginary part fluctuates, then $|\Delta|\ge|D|$, and no splitting below $2|D|$ occurs.

**Why a random alloy is nearly circular**

Consider a Si/SiGe well made of atomic layers $l$. Let $W_l$ be the probability of finding the electron in layer $l$, $x_l$ the mean Ge fraction there, and $E_x$ the shift of the conduction-band edge per unit Ge fraction. Scattering between valleys at $\pm k_0$ attaches the phase $e^{-2ik_0z}$, which advances by $\theta=2k_0a_0/4$ per layer, where $a_0$ is the cubic lattice constant. I set the factor from the periodic parts of the Bloch functions to one. Then

$$\Delta=E_x\sum_l W_l\,e^{-i\theta l}\,c_l ,$$

where $c_l$ is the Ge fraction of layer $l$ as weighted by the electron's lateral density.

For a lateral ground state of radius $R_d$, that density is $e^{-\rho^2/R_d^2}/(\pi R_d^2)$. A layer has one site per area $A=a_0^2/2$, so a site carries weight $g_i=A\,e^{-\rho_i^2/R_d^2}/(\pi R_d^2)$. With independent occupations of variance $x_l(1-x_l)$, the variance of $c_l$ is $x_l(1-x_l)\sum_i g_i^2$. Since $R_d$ is much larger than the site spacing, the sum becomes an integral:

$$\sum_i g_i^2\approx A\int\! d^2\rho\;\frac{e^{-2\rho^2/R_d^2}}{\pi^2R_d^4}=\frac{A}{2\pi R_d^2}=\frac{a_0^2}{4\pi R_d^2}\equiv\frac1N .$$

The mean and total variance of the coupling follow:

$$\langle\Delta\rangle=E_x\sum_l W_lx_le^{-i\theta l},\qquad
s^2=\sum_l v_l,\quad v_l=\frac{E_x^2W_l^2x_l(1-x_l)}{N}.$$

The modulus of $\langle\Delta\rangle$ is $D$. Circularity is measured by the average of the square without a modulus,

$$\langle(\Delta-\langle\Delta\rangle)^2\rangle=\langle a^2\rangle-\langle b^2\rangle+2i\langle ab\rangle=\sum_l v_l\,e^{-2i\theta l}.$$

It vanishes when the two parts have equal variance and no correlation. Its terms turn by $2\theta$ per layer, so they largely cancel when $v_l$ varies slowly and $2\theta$ is not close to a multiple of $2\pi$. Many independent atoms contribute, which makes the Gaussian form a good approximation near the centre of the distribution.

**A worked case**

Take $a_0=0.543$ nm, $k_0=0.85\times2\pi/a_0$ (so $\theta=0.85\pi$), $E_x=0.50$ eV, 5% Ge in a 10 nm well and 30% in the barriers. The vertical field is 0.05 MV/cm. The electron masses are 0.92 (vertical) and 0.19 (lateral) in units of $m_e$. A lateral orbital energy $\hbar\omega=2$ meV gives $R_d=\sqrt{\hbar/m_t\omega}=14.2$ nm, with $m_t$ the lateral mass, and

$$N=\frac{4\pi(14.16)^2}{(0.543)^2}\approx8.5\times10^3 .$$

The $W_l$ come from the ground state of a one-band effective-mass equation on the layers. I compare an abrupt interface with one graded over three layer spacings (0.41 nm), all other inputs being held fixed. The threshold is $e=50$ µeV, which equals the Zeeman energy of a $g=2$ spin at 0.43 T. A dot with a smaller valley splitting would have its spin and valley energies coincide below that field.

For the graded interface, $D=105.5$ µeV and $s=197.0$ µeV:

$$P\approx\left(\frac{50}{2\times197.0}\right)^2e^{-(105.5/197.0)^2}=0.0161\times0.751=1.21\% .$$

For the abrupt interface, $D=338.5$ µeV and $s=196.9$ µeV:

$$P\approx0.0161\times e^{-(1.719)^2}=0.0161\times0.0520=0.084\% .$$

In this model, about 12 dots in a thousand fall below the threshold in the first case and fewer than one in the second. Since $s$ is practically unchanged, the factor of 14 comes from the exponential, that is, from $D$. The digits of $D$ should not be taken literally. The layer sum depends slightly on the zero chosen for the Ge fraction and on the mesh of the envelope equation. Such changes, or a two-valley tight-binding chain with the same $k_0$ and mass, move $D$ to 340–351 µeV (abrupt) and 106–109 µeV (graded), while $s$ stays within about 0.1 µeV. Because $D$ stands in the exponent, the abrupt probability then lies between 0.069% and 0.082%, the graded one between 1.18% and 1.20%, and the factor between about 15 and 17.

The fall in $D$ is an interference effect. Grading splits one composition step into three equal steps, one layer apart. If the electron weight were equal at all three, the amplitude of the step would be multiplied by

$$\tfrac13\left|1+e^{-i\theta}+e^{-2i\theta}\right|=\tfrac13|1+2\cos\theta|=0.26 .$$

The full calculation gives $105.5/338.5=0.31$; the estimate ignores the variation of the weight across the interface.

The conditions on $e$ can now be read off. In both cases $e/2s=0.127$, while $De/s^2$ is 0.14 (graded) and 0.44 (abrupt). The full Gaussian integral gives 1.202% and 0.0852%, so relative to the law the changes are $-0.6\%$ and $+1.6\%$. Random alloys with binomial Ge numbers in each layer, drawn without assuming a Gaussian $\Delta$, give $1.18\pm0.02\%$ and $0.086\pm0.007\%$, consistent with these values. The measure of noncircularity is about $0.003s^2$ in both cases and changes $P$ by less than 0.6% of its value.

The disorder derivative has opposite signs in the two cases. At fixed $D$, slightly more disorder makes small splittings rarer for the graded interface ($s>D$) and more frequent for the abrupt one ($s<D$). Adding Ge to a real well may change $D$ as well, so this is not yet a growth recipe.

**Beside a real device**

The well width, barrier composition and field are roughly typical of Si/SiGe spin-qubit structures. The 5% Ge in the well is not: conventional wells are nominally pure silicon. Without that Ge, the same model gives an $s$ of only 11 µeV (abrupt) or 13 µeV (graded). For these two sharp interfaces $De/s^2$ is then far above 1 at $e=50$ µeV, so neither the small-$e$ law at this threshold nor the percentages above carry over to such wells. Real interfaces are also often wider than 0.41 nm, roughly 1 nm, which tends to reduce $D$. If $D$ vanished at the present $s$ (5% Ge in the well), the probability would rise only from 1.21% to about the prefactor, 1.6%. In a pure-silicon well the effect is far larger. A smooth sigmoidal interface 1 nm wide gives $D\approx0$ and $s\approx28$ µeV in the same model, and $1-e^{-e^2/4s^2}$ puts about half of the dots below the threshold. The omitted Bloch factor is a large uncertainty. It equals one in modulus for a point-like perturbation at the atomic site, whereas an empirical-pseudopotential estimate of the overlap of the periodic parts, relevant to a potential smooth on the scale of the cell, is only about 0.2. With $D/s$ unchanged, a coupling scale 20% weaker raises the graded result from 1.20% to 1.87%, a scale of one half to 4.7%, and a scale of 0.21 to about 25%. Mixing with the first excited lateral orbitals gives $1.24\pm0.03\%$, a shift not resolved from zero. The next vertical subband lies 18 meV higher. At 0.1 K the upper valley is 0.3% occupied when the splitting equals $e$. A rough tunnelling estimate for escape through the barrier gives a rate below $10^{-6}$ per second. Atomic steps, strain fluctuations and correlated Ge positions are left out and not sized, so the percentages are estimates for this model rather than predictions of device yield. The numerical output below lists the values for both interfaces with 5% Ge in the well.

## Numbers as computed

```
Dimensionless check, D = 2s: full/law at e = 0.1s, 0.5s, 1.0s: 1.0038 1.0944 1.3839
Variance shares 0.8/0.2, D = s: true P / circular law = 1.819
Disorder s/D that maximizes P at small e: 1.0000
Lattice constant: 0.543 nm; layer spacing: 0.1358 nm
Valley position k0: 0.85 x 2pi/a; phase per layer: 0.85 pi
Ge fraction well/barrier: 0.05 / 0.30
Band-edge shift per unit Ge fraction: 0.50 eV
Well width: 10.05 nm; vertical field: 0.050 MV/cm
Masses long./transv.: 0.92 / 0.19 m_e
Lateral orbital energy: 2.0 meV; dot radius: 14.16 nm
Effective atoms per layer: 8546
Splitting threshold e: 50 ueV
[abrupt] interface ramp: 1 layer spacing(s) = 0.136 nm
[abrupt] mean D: 338.5 ueV; total deviation s: 196.9 ueV
[abrupt] D/s: 1.719; e/(2s): 0.1270; De/s^2: 0.4366
[abrupt] prefactor e^2/4s^2: 0.01612
[abrupt] factor exp(-D^2/s^2): 0.05204
[abrupt] P from small-e law: 0.0839 %
[abrupt] P from full Gaussian integral: 0.0852 %
[abrupt] P from random alloys: 0.086 +- 0.007 %
[abrupt] noncircularity |<(Delta-mean)^2>|/s^2: 0.00286; P changes by 0.53 %
[abrupt] P with orbital mixing: 0.081 +- 0.004 %
[abrupt] P if coupling scale is 20% weaker: 0.1343 %
[abrupt] vertical subband gap: 17.82 meV
[abrupt] barrier above level: 104.7 meV; WKB exponent: 44.4; rough escape rate: 2.3e-07 1/s
[graded] interface ramp: 3 layer spacing(s) = 0.407 nm
[graded] mean D: 105.5 ueV; total deviation s: 197.0 ueV
[graded] D/s: 0.536; e/(2s): 0.1269; De/s^2: 0.1360
[graded] prefactor e^2/4s^2: 0.01611
[graded] factor exp(-D^2/s^2): 0.75054
[graded] P from small-e law: 1.2088 %
[graded] P from full Gaussian integral: 1.2019 %
[graded] P from random alloys: 1.183 +- 0.024 %
[graded] noncircularity |<(Delta-mean)^2>|/s^2: 0.00312; P changes by 0.04 %
[graded] P with orbital mixing: 1.239 +- 0.026 %
[graded] P if coupling scale is 20% weaker: 1.8719 %
[graded] vertical subband gap: 17.91 meV
[graded] barrier above level: 103.9 meV; WKB exponent: 43.9; rough escape rate: 3.7e-07 1/s
Ratio of small-e probabilities, graded/abrupt: 14.41
Temperature: 0.10 K; thermal energy: 8.62 ueV
Upper-valley occupation at splitting e: 0.301 %
Field at which the g = 2 Zeeman energy equals e: 0.432 T
```
